# Permittivity rise under compression: Clausius-Mossotti estimate and its first correction: a program that tests the result

```python
# Result under test: at fixed polarisability alpha, Clausius-Mossotti gives
#   d ln(eps)/d ln(V) = -(eps-1)(eps+2)/(3 eps),
# so 1% contraction raises eps = 20 by about 7% (first order).
# eps: static permittivity; V: volume per ion pair; alpha: polarisability
# per pair (a volume); K: short-range force constant; Z: ionic charge.
# Independent road: explicit dipole sums in a rock-salt lattice, with the
# applied field parallel to the summed planes. Lengths in angstrom.
import numpy as np
from scipy import constants as const

EPS, EPS_EL, CHARGE = 20.0, 4.0, 2.0
SPACING = 2.1          # nearest cation-anion distance, angstrom
CONTRACTION = 0.01
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # e^2, eV angstrom


def plane_sums(layer, radius=800):
    """Field per dipole from one plane: same-type and other-type sites.

    Unit spacing; the plane beyond the disc is integrated as a continuum.
    """
    axis = np.arange(-radius, radius + 1)
    i, j = np.meshgrid(axis, axis, indexing="ij")
    rho2 = i**2 + j**2
    r2 = (rho2 + layer**2).astype(float)
    keep = (rho2 <= radius**2) & (r2 > 0)
    x2, r2 = (i**2)[keep], r2[keep]
    parity = ((i + j + layer) % 2)[keep]
    field = (3 * x2 - r2) / r2**2.5
    tail = 0.5 * np.pi * radius**2 / (radius**2 + layer**2)**1.5
    return np.array([field[parity == 0].sum() + tail,
                     field[parity == 1].sum() + tail])


# Planes further than five spacings contribute exponentially little.
lattice_sum = plane_sums(0) + 2 * sum(plane_sums(n) for n in range(1, 6))
lorentz = 4 * np.pi / 3 / 2      # Lorentz value in units of 1/spacing^3
assert np.allclose(lattice_sum, lorentz, atol=1e-5)


def response_matrix(spacing, alpha_cation, alpha_anion):
    same, other = lattice_sum / spacing**3
    return np.array([[1 / alpha_cation - same, -other],
                     [-other, 1 / alpha_anion - same]])


def lattice_eps(spacing, alpha_cation, alpha_anion):
    """Permittivity from induced dipoles in a unit macroscopic field."""
    matrix = response_matrix(spacing, alpha_cation, alpha_anion)
    dipoles = np.linalg.solve(matrix, np.ones(2))
    return 1 + 4 * np.pi * dipoles.sum() / (2 * spacing**3)


def scaled(volume_ratio):
    return SPACING * volume_ratio**(1 / 3)


volume = 2 * SPACING**3
alpha = 3 * volume / (4 * np.pi) * (EPS - 1) / (EPS + 2)
alpha_el = 3 * volume / (4 * np.pi) * (EPS_EL - 1) / (EPS_EL + 2)
alpha_ion = alpha - alpha_el
ion_share = alpha_ion / alpha

# Clausius-Mossotti against the lattice, for two ways of sharing alpha.
# Only the uniform response is tested: at eps = 20 the point-dipole lattice
# with the first split (42:58) is unstable to an alternating dipole pattern,
# so agreement confirms the algebra, not the stability of that state.
eps_start = lattice_eps(SPACING, alpha_ion, alpha_el)
eps_other_split = lattice_eps(SPACING, 0.2 * alpha, 0.8 * alpha)
eps_el_lattice = lattice_eps(SPACING, 0.3 * alpha_el, 0.7 * alpha_el)
assert abs(eps_start - EPS) < 2e-3
assert abs(eps_other_split - EPS) < 2e-3
assert abs(eps_el_lattice - EPS_EL) < 1e-3

# First-order slope against a central difference of the lattice result
step = 1e-3


def log_slope(eps_of_ratio):
    up, down = eps_of_ratio(1 + step), eps_of_ratio(1 - step)
    return np.log(up / down) / np.log((1 + step) / (1 - step))


def eps_fixed(ratio):
    return lattice_eps(scaled(ratio), alpha_ion, alpha_el)


slope_formula = -(EPS - 1) * (EPS + 2) / (3 * EPS)
slope_lattice = log_slope(eps_fixed)
assert abs(slope_lattice - slope_formula) < 5e-3


# Finite volume changes and the formal divergence
def finite_formula(c):
    return 1 + (EPS - 1) / (1 - c * (EPS + 2) / 3)


eps_contracted = eps_fixed(1 - CONTRACTION)
eps_expanded = eps_fixed(1 + CONTRACTION)
assert abs(eps_contracted - finite_formula(CONTRACTION)) < 3e-3
assert abs(eps_expanded - finite_formula(-CONTRACTION)) < 3e-3
critical = 3 / (EPS + 2)
critical_matrix = response_matrix(scaled(1 - critical), alpha_ion, alpha_el)
scaled_det = np.linalg.det(critical_matrix) * alpha_ion * alpha_el
assert abs(scaled_det) < 1e-4

# Ionic stiffening: force constant from the energy of a displaced ion.
# Uniform response only: equilibrium at zero pressure is not imposed, and the
# lattice need not be stable against non-uniform displacements. For rho = 0.30
# it is unstable for equal and for unequal sharing of alpha_el between the
# ions; for rho = 0.25 it is stable for equal sharing, but unstable when
# alpha_el sits mostly on one ion.
K_START = CHARGE**2 * COULOMB / alpha_ion      # eV/angstrom^2
neighbours = np.vstack([np.eye(3), -np.eye(3)])


def unit_force_constant(spacing, rho, h=1e-3):
    """Second derivative of sum exp(-distance/rho) over six neighbours."""
    def energy(u):
        shift = np.array([u, 0.0, 0.0])
        distance = np.linalg.norm(spacing * neighbours - shift, axis=1)
        return np.exp(-distance / rho).sum()
    return (energy(h) - 2 * energy(0.0) + energy(-h)) / h**2


stiffening = []
for rho in (0.30, 0.25):
    prefactor = K_START / unit_force_constant(SPACING, rho)
    s = SPACING / rho
    k_formula = 2 * prefactor * np.exp(-s) * (1 / rho**2
                                              - 2 / (rho * SPACING))
    assert abs(k_formula / K_START - 1) < 1e-4

    def eps_stiff(ratio, rho=rho, prefactor=prefactor):
        spacing = scaled(ratio)
        k = prefactor * unit_force_constant(spacing, rho)
        return lattice_eps(spacing, CHARGE**2 * COULOMB / k, alpha_el)

    m = (s - 2 / (s - 2)) / 3
    g = ion_share * m
    slope = log_slope(eps_stiff)
    assert abs(slope - (1 - g) * slope_formula) < 1e-2
    stiffening.append((rho, prefactor, m, g, slope,
                       eps_stiff(1 - CONTRACTION)))
assert stiffening[0][3] < 1 < stiffening[1][3]
assert stiffening[0][5] > eps_start > stiffening[1][5]


def percent(new):
    return 100 * (new / eps_start - 1)


no_feedback = 100 * CONTRACTION * (EPS - 1) / EPS
slope_el = -(EPS_EL - 1) * (EPS_EL + 2) / (3 * EPS_EL)
print(f"Cation-anion spacing: {SPACING:.2f} angstrom")
print(f"Volume per ion pair: {volume:.3f} angstrom^3")
print(f"Static permittivity, input: {EPS:.1f}")
print(f"Electronic permittivity, input: {EPS_EL:.1f}")
print(f"Ionic charge Z, input: {CHARGE:.1f} e")
print(f"Volume contraction: {100 * CONTRACTION:.1f} %")
print(f"Lattice sum, same type: {lattice_sum[0]:.5f} /spacing^3")
print(f"Lattice sum, other type: {lattice_sum[1]:.5f} /spacing^3")
print(f"Lorentz value 2 pi/3: {lorentz:.5f} /spacing^3")
print(f"x = (eps-1)/(eps+2): {(EPS - 1) / (EPS + 2):.5f}")
print(f"Total polarisability: {alpha:.4f} angstrom^3")
print(f"Electronic polarisability: {alpha_el:.4f} angstrom^3")
print(f"Ionic polarisability: {alpha_ion:.4f} angstrom^3")
print(f"Ionic share f: {ion_share:.4f}")
print(f"Permittivity from dipole lattice, uniform response: {eps_start:.3f}")
print(f"Same, alpha split 20:80: {eps_other_split:.3f}")
print(f"d ln eps/d ln V, formula: {slope_formula:.3f}")
print(f"d ln eps/d ln V, lattice: {slope_lattice:.3f}")
print(f"First-order rise: {-100 * CONTRACTION * slope_formula:.2f} %")
print(f"First-order rise in eps: "
      f"{-CONTRACTION * slope_formula * EPS:.3f}")
print(f"First-order rise without feedback: {no_feedback:.2f} %")
print(f"Feedback factor (eps+2)/3: {(EPS + 2) / 3:.3f}")
print(f"First-order rise for eps = {EPS_EL:.0f}: "
      f"{-100 * CONTRACTION * slope_el:.2f} %")
print(f"Permittivity after contraction, lattice: {eps_contracted:.3f}")
print(f"Permittivity after contraction, formula: "
      f"{finite_formula(CONTRACTION):.3f}")
print(f"Finite rise on contraction: {percent(eps_contracted):.2f} %")
print(f"Permittivity after equal expansion: {eps_expanded:.3f}")
print(f"Finite change on expansion: {percent(eps_expanded):.2f} %")
print(f"Contraction at formal divergence: {100 * critical:.2f} %")
print(f"Force constant K: {K_START:.2f} eV/angstrom^2")
print(f"Exponent m that cancels the first-order rise: {1 / ion_share:.3f}")
for rho, prefactor, m, g, slope, eps_new in stiffening:
    print(f"Repulsion range rho: {rho:.2f} angstrom")
    print(f"  Repulsion prefactor B: {prefactor:.0f} eV")
    print(f"  Exponent m: {m:.3f}; g = f m: {g:.3f}")
    print(f"  d ln eps/d ln V, lattice: {slope:.3f}")
    print(f"  Permittivity after contraction: {eps_new:.3f}")
    print(f"  Change on contraction: {percent(eps_new):.2f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Cation-anion spacing: 2.10 angstrom
Volume per ion pair: 18.522 angstrom^3
Static permittivity, input: 20.0
Electronic permittivity, input: 4.0
Ionic charge Z, input: 2.0 e
Volume contraction: 1.0 %
Lattice sum, same type: 2.09439 /spacing^3
Lattice sum, other type: 2.09439 /spacing^3
Lorentz value 2 pi/3: 2.09440 /spacing^3
x = (eps-1)/(eps+2): 0.86364
Total polarisability: 3.8188 angstrom^3
Electronic polarisability: 2.2109 angstrom^3
Ionic polarisability: 1.6079 angstrom^3
Ionic share f: 0.4211
Permittivity from dipole lattice, uniform response: 20.000
Same, alpha split 20:80: 20.000
d ln eps/d ln V, formula: -6.967
d ln eps/d ln V, lattice: -6.967
First-order rise: 6.97 %
First-order rise in eps: 1.393
First-order rise without feedback: 0.95 %
Feedback factor (eps+2)/3: 7.333
First-order rise for eps = 4: 1.50 %
Permittivity after contraction, lattice: 21.504
Permittivity after contraction, formula: 21.504
Finite rise on contraction: 7.52 %
Permittivity after equal expansion: 18.702
Finite change on expansion: -6.49 %
Contraction at formal divergence: 13.64 %
Force constant K: 35.82 eV/angstrom^2
Exponent m that cancels the first-order rise: 2.375
Repulsion range rho: 0.30 angstrom
  Repulsion prefactor B: 2475 eV
  Exponent m: 2.200; g = f m: 0.926
  d ln eps/d ln V, lattice: -0.513
  Permittivity after contraction: 20.115
  Change on contraction: 0.57 %
Repulsion range rho: 0.25 angstrom
  Repulsion prefactor B: 6534 eV
  Exponent m: 2.696; g = f m: 1.135
  d ln eps/d ln V, lattice: 0.941
  Permittivity after contraction: 19.828
  Change on contraction: -0.86 %
ALL CHECKS PASSED
```
